# Thermal hydrogen density in a double well by matrix squaring: a program that tests the result

```python
# RESULT UNDER TEST
# Repeated squaring of a short imaginary-time kernel gives the thermal position
# density of hydrogen in V(x) = barrier*((x/a)^2 - 1)^2, with an error that
# falls as tau^2, provided the grid spacing resolves the kernel width.
# SYMBOLS
# lam   = hbar^2/m (eV nm^2)      beta = 1/(kT) (1/eV)
# tau   = beta/P (1/eV), P = 2^k  sigma = sqrt(lam*tau), kernel width (nm)
# h     = grid spacing (nm)       n(x) = normalised density (1/nm)
# Z     = partition function      V' = dV/dx
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, expm, logm

EV = const.e
K_B = const.k / EV
MASS_H = const.m_p + const.m_e


def lam_of(mass):
    return const.hbar**2 / mass / EV * 1e18


def potential(x, barrier, a, bias=0.0):
    return barrier * ((x / a)**2 - 1)**2 + bias * x / (2 * a)


def make_grid(half_width, intervals):
    return np.linspace(-half_width, half_width, intervals + 1)


def eigenstate_density(x, v, lam, beta):
    """Thermal density from diagonalization in a sinc-function grid basis."""
    h = x[1] - x[0]
    i = np.arange(len(x))
    d = i[:, None] - i[None, :]
    safe = np.where(d == 0, 1, d)
    kin = np.where(d == 0, np.pi**2 / 3, 2.0 / safe**2)
    kin = kin * np.where(d % 2 == 0, 1.0, -1.0) * lam / (2 * h**2)
    energy, vec = eigh(kin + np.diag(v))
    boltz = np.exp(-beta * energy)
    z = boltz.sum()
    prob = vec**2 / h
    return energy, prob, boltz / z, prob @ (boltz / z), z


def free_kernel(x, lam, tau):
    d = x[:, None] - x[None, :]
    return np.exp(-d**2 / (2 * lam * tau)) / np.sqrt(2 * np.pi * lam * tau)


def squaring_density(x, v, lam, beta, k):
    """Density and ln Z after k squarings of the kernel for beta/2^k."""
    h = x[1] - x[0]
    tau = beta / 2**k
    half = np.exp(-tau * v / 2)
    m = h * free_kernel(x, lam, tau) * half[:, None] * half[None, :]
    log_scale = 0.0
    for _ in range(k):
        m = m @ m
        top = m.max()
        m = m / top
        log_scale = 2 * log_scale + np.log(top)
    diag = np.diag(m)
    return diag / (diag.sum() * h), np.log(diag.sum()) + log_scale


def classical_density(x, v, beta):
    w = np.exp(-beta * (v - v.min()))
    return w / (w.sum() * (x[1] - x[0]))


# ---------- model and reference eigenstates ----------
barrier, a, temp = 0.2, 0.10, 100.0
lam = lam_of(MASS_H)
beta = 1 / (K_B * temp)
x = make_grid(0.22, 220)
h = x[1] - x[0]
mid = len(x) // 2
v = potential(x, barrier, a)
quantum = np.sqrt(lam * 8 * barrier / a**2)
energy, prob, weight, n_exact, z_exact = eigenstate_density(x, v, lam, beta)
n_class = classical_density(x, v, beta)

# Independent reference: oscillator basis centred on the barrier
size, pad = 110, 8
length2 = lam / quantum
ladder = np.sqrt(np.arange(1, size + pad) / 2)
xm = np.sqrt(length2) * (np.diag(ladder, 1) + np.diag(ladder, -1))
x2_full = xm @ xm
x4 = (x2_full @ x2_full)[:size, :size]
x2 = x2_full[:size, :size]
ham = np.diag(quantum * (np.arange(size) + 0.5)) - quantum / (2 * length2) * x2
ham = ham + barrier * (x4 / a**4 - 2 * x2 / a**2 + np.eye(size))
e_osc, c_osc = eigh(ham)
assert np.max(np.abs(e_osc[:8] - energy[:8])) < 1e-9
w_osc = np.exp(-beta * e_osc)
x2_osc = np.sum(w_osc * np.sum(c_osc * (x2 @ c_osc), axis=0)) / w_osc.sum()
x2_grid = h * np.sum(n_exact * x**2)
assert abs(x2_osc / x2_grid - 1) < 1e-7

# ---------- composition rule of the free kernel ----------
tau_test = beta / 64
one = free_kernel(x, lam, tau_test)
composed = h * one[mid] @ one
direct = free_kernel(x, lam, 2 * tau_test)[mid]
inner = np.abs(x) < 0.1
assert np.max(np.abs(composed - direct)[inner]) < 1e-8 * direct.max()

# ---------- cubic term of the symmetric operator product ----------
rng = np.random.default_rng(3)
A, B = (q + q.T for q in rng.normal(size=(2, 4, 4)) / 2)


def comm(p, q):
    return p @ q - q @ p


t = 0.01
product = expm(t * A / 2) @ expm(t * B) @ expm(t * A / 2)
cubic = (np.real(logm(product)) - t * (A + B)) / t**3
cubic_formula = -comm(A, comm(A, B)) / 24 - comm(B, comm(A, B)) / 12
assert np.linalg.norm(cubic - cubic_formula) < 0.01 * np.linalg.norm(cubic)

# ---------- convergence of matrix squaring ----------
slope = 4 * barrier * x / a**2 * ((x / a)**2 - 1)
force2 = h * np.sum(n_exact * slope**2)
rows, dens = [], {}
for k in range(3, 10):
    P = 2**k
    tau = beta / P
    n_p, lnz = squaring_density(x, v, lam, beta, k)
    dens[P] = n_p
    z_err = np.expm1(lnz - np.log(z_exact))
    z_pred = beta * tau**2 * lam * force2 / 24
    l1 = h * np.sum(np.abs(n_p - n_exact))
    top_err = n_p[mid] / n_exact[mid] - 1
    rows.append((P, tau, np.sqrt(lam * tau) / h, z_err, z_pred, l1, top_err))
last, prev = rows[-1], rows[-2]
ratio_l1, ratio_top = prev[5] / last[5], prev[6] / last[6]
assert abs(last[3] / last[4] - 1) < 0.01
assert abs(ratio_l1 - 4) < 0.05 and abs(ratio_top - 4) < 0.05
assert abs(last[6]) < 1e-3
n_extra = (4 * dens[512] - dens[256]) / 3
l1_extra = h * np.sum(np.abs(n_extra - n_exact))
top_extra = n_extra[mid] / n_exact[mid] - 1
assert l1_extra < last[5] / 20 and abs(top_extra) < abs(last[6]) / 20

# ---------- grid condition ----------
width_ratio = 0.8
j = np.arange(-60, 61)
g = np.exp(-j**2 / (2 * width_ratio**2))
deficit = 1 - np.sum(g * j**2) / np.sum(g) / width_ratio**2
s = width_ratio**2
deficit_formula = 8 * np.pi**2 * s * np.exp(-2 * np.pi**2 * s)
assert abs(deficit / deficit_formula - 1) < 0.01
xc = make_grid(0.22, 44)
hc, midc = xc[1] - xc[0], len(xc) // 2
vc = potential(xc, barrier, a)
coarse = {2**k: squaring_density(xc, vc, lam, beta, k)[0] for k in (6, 12)}
class_c = classical_density(xc, vc, beta)
assert abs(coarse[64][midc] / dens[64][mid] - 1) < 0.01
assert abs(coarse[4096][midc] / class_c[midc] - 1) < 1e-3
assert np.max(np.abs(coarse[4096] - class_c)) < 1e-3 * class_c.max()
assert n_exact[mid] > 10 * class_c[midc]

# ---------- second temperature ----------
beta_hot = 1 / (K_B * 300.0)
n_hot = eigenstate_density(x, v, lam, beta_hot)[3]
n_hot_sq = squaring_density(x, v, lam, beta_hot, 8)[0]
n_hot_cl = classical_density(x, v, beta_hot)
assert abs(n_hot_sq[mid] / n_hot[mid] - 1) < 1e-3


# ---------- size of neglected effects ----------
def top_density(mass, bar, half_distance):
    xx = make_grid(2.2 * half_distance, 220)
    vv = potential(xx, bar, half_distance)
    return eigenstate_density(xx, vv, lam_of(mass), beta)[3][110]


base = top_density(MASS_H, barrier, a)
assert abs(base / n_exact[mid] - 1) < 1e-6
host_mass_u, host_shift = 28.0855, 0.02
added_u = 2 * host_mass_u * (host_shift / (2 * a))**2
drag = top_density(MASS_H + added_u * const.atomic_mass, barrier, a) / base
half_angle = np.arccos(-1 / 3) / 2
arc = half_angle / np.sin(half_angle)
curved = top_density(MASS_H, barrier, a * arc) / base
trans_quantum, softening = 0.23, 0.10
barrier_drop = 0.5 * softening * trans_quantum
soft = top_density(MASS_H, barrier - barrier_drop, a) / base
bias = 0.001
n_bias = eigenstate_density(x, potential(x, barrier, a, bias), lam, beta)[3]
left = h * (n_bias[:mid].sum() + n_bias[mid] / 2)
left_two_state = 1 / (1 + np.exp(-beta * bias))
assert abs(left - left_two_state) < 0.003

# ---------- printed numbers ----------
print(f"barrier {barrier} eV, a {a} nm, T {temp} K, H mass "
      f"{MASS_H / const.atomic_mass:.4f} u")
print(f"hbar^2/m {lam:.4e} eV nm^2, kT {1 / beta:.6f} eV, beta {beta:.3f} 1/eV")
print(f"harmonic quantum in one well {quantum:.5f} eV, beta*quantum "
      f"{beta * quantum:.3f}")
print(f"grid: box +-{x[-1]:.2f} nm, h {h:.4f} nm, {len(x)} points")
print("levels E0..E5 (eV):", " ".join(f"{e:.6f}" for e in energy[:6]))
print(f"splitting E1-E0 {1e6 * (energy[1] - energy[0]):.4f} ueV, "
      f"E3-E2 {1e6 * (energy[3] - energy[2]):.2f} ueV")
print(f"Z {z_exact:.6e}, mean V'^2 {force2:.5f} eV^2/nm^2, "
      f"rms x {np.sqrt(x2_grid):.5f} nm")
print("x (nm): n exact, n P=8, n P=32, n P=512, n classical (1/nm)")
for point in (0.0, 0.03, 0.06, 0.08, 0.10, 0.12):
    q = int(np.argmin(np.abs(x - point)))
    print(f"{x[q]:.2f}: {n_exact[q]:.5e} {dens[8][q]:.5e} {dens[32][q]:.5e} "
          f"{dens[512][q]:.5e} {n_class[q]:.5e}")
peak = int(np.argmax(n_exact[mid:])) + mid
print(f"largest exact density on the grid {n_exact[peak]:.4f} 1/nm at x {x[peak]:.3f} nm")
print(f"share of n(0) from lowest doublet "
      f"{np.sum((weight * prob[mid])[:2]) / n_exact[mid]:.4f}")
print(f"n(0) quantum/classical at 100 K {n_exact[mid] / n_class[mid]:.4e}")
print("P, tau (1/eV), sigma/h, Z error, Z error formula, L1 error, n(0) error")
for r in rows:
    print(f"{r[0]:4d} {r[1]:8.4f} {r[2]:6.3f} {r[3]:.4e} {r[4]:.4e} "
          f"{r[5]:.4e} {r[6]:+.4e}")
print(f"error ratio P=256 to 512: L1 {ratio_l1:.4f}, n(0) {ratio_top:.4f}")
print(f"extrapolated 256/512: L1 error {l1_extra:.2e}, n(0) error "
      f"{top_extra:+.2e}")
print(f"variance deficit at sigma/h={width_ratio}: sum {deficit:.4e}, "
      f"formula {deficit_formula:.4e}")
print(f"coarse grid h {hc:.3f} nm, classical n(0) {class_c[midc]:.4e} 1/nm")
for P in coarse:
    print(f"coarse grid P={P}: sigma/h {np.sqrt(lam * beta / P) / hc:.3f}, "
          f"n(0) {coarse[P][midc]:.4e} 1/nm")
print(f"300 K: n(0) exact {n_hot[mid]:.5e}, squaring P=256 "
      f"{n_hot_sq[mid]:.5e}, classical {n_hot_cl[mid]:.5e} 1/nm")
print(f"300 K: n(0) quantum/classical {n_hot[mid] / n_hot_cl[mid]:.3f}")
print(f"host drag, limit of rigidly following host atoms: shift {host_shift} nm, added mass {added_u:.3f} u, "
      f"n(0) factor {drag:.4f}")
print(f"curved path without corner cutting: arc/chord {arc:.4f}, n(0) factor {curved:.4f}")
print(f"transverse softening at the barrier top, applied by scaling the whole potential, {softening:.0%} of {trans_quantum} eV: barrier "
      f"-{barrier_drop:.4f} eV, n(0) factor {soft:.4f}")
print(f"bias {bias} eV: lower-well population {left:.4f}, "
      f"two-state formula {left_two_state:.4f}")
print("OK")
```

Printed output:

```
barrier 0.2 eV, a 0.1 nm, T 100.0 K, H mass 1.0078 u
hbar^2/m 4.1477e-05 eV nm^2, kT 0.008617 eV, beta 116.045 1/eV
harmonic quantum in one well 0.08146 eV, beta*quantum 9.453
grid: box +-0.22 nm, h 0.0020 nm, 221 points
levels E0..E5 (eV): 0.039625 0.039627 0.113685 0.113851 0.174768 0.179746
splitting E1-E0 1.5434 ueV, E3-E2 165.60 ueV
Z 2.013880e-02, mean V'^2 6.16813 eV^2/nm^2, rms x 0.09726 nm
x (nm): n exact, n P=8, n P=32, n P=512, n classical (1/nm)
0.00: 2.19487e-04 2.03256e-04 2.18197e-04 2.19482e-04 2.24399e-09
0.03: 1.85046e-02 1.36265e-02 1.81505e-02 1.85032e-02 1.21254e-07
0.06: 1.25066e+00 9.78499e-01 1.23042e+00 1.25058e+00 2.00443e-03
0.08: 7.16029e+00 6.70450e+00 7.12614e+00 7.16016e+00 1.33127e+00
0.10: 1.19937e+01 1.30172e+01 1.20653e+01 1.19940e+01 2.69512e+01
0.12: 4.26738e+00 4.12057e+00 4.26413e+00 4.26737e+00 3.01423e-01
largest exact density on the grid 12.1490 1/nm at x 0.098 nm
share of n(0) from lowest doublet 0.9722
n(0) quantum/classical at 100 K 9.7811e+04
P, tau (1/eV), sigma/h, Z error, Z error formula, L1 error, n(0) error
   8  14.5056 12.264 2.4840e-01 2.6029e-01 7.8499e-02 -7.3951e-02
  16   7.2528  8.672 6.4138e-02 6.5072e-02 2.2392e-02 -2.2000e-02
  32   3.6264  6.132 1.6205e-02 1.6268e-02 5.8132e-03 -5.8785e-03
  64   1.8132  4.336 4.0630e-03 4.0670e-03 1.4675e-03 -1.4962e-03
 128   0.9066  3.066 1.0165e-03 1.0167e-03 3.6776e-04 -3.7576e-04
 256   0.4533  2.168 2.5417e-04 2.5419e-04 9.1997e-05 -9.4049e-05
 512   0.2267  1.533 6.3545e-05 6.3546e-05 2.3003e-05 -2.3519e-05
error ratio P=256 to 512: L1 3.9994, n(0) 3.9989
extrapolated 256/512: L1 error 5.80e-09, n(0) error -8.99e-09
variance deficit at sigma/h=0.8: sum 1.6485e-04, formula 1.6485e-04
coarse grid h 0.010 nm, classical n(0) 2.2442e-09 1/nm
coarse grid P=64: sigma/h 0.867, n(0) 2.1913e-04 1/nm
coarse grid P=4096: sigma/h 0.108, n(0) 2.2442e-09 1/nm
300 K: n(0) exact 1.51309e-02, squaring P=256 1.51307e-02, classical 6.65683e-03 1/nm
300 K: n(0) quantum/classical 2.273
host drag, limit of rigidly following host atoms: shift 0.02 nm, added mass 0.562 u, n(0) factor 0.0496
curved path without corner cutting: arc/chord 1.1700, n(0) factor 0.1068
transverse softening at the barrier top, applied by scaling the whole potential, 10% of 0.23 eV: barrier -0.0115 eV, n(0) factor 1.4580
bias 0.001 eV: lower-well population 0.5278, two-state formula 0.5290
OK
```
